Can afterpulses be treated as extra Poisson dark counts?

**Question**

I use a cooled, free-running InGaAs/InP single-photon avalanche diode. After each avalanche it is held off for 10 μs. About one count in ten is an afterpulse, caused by a carrier that was trapped during an earlier avalanche and released later.

My noise budget treats this as a correction to the dark-count rate. I measure the total rate in the dark, call it the effective dark rate, and use Poisson statistics from there on: the variance equals the mean, and a constant background is subtracted when the light is on. The release of a trapped carrier is random, just like thermal generation. Is anything wrong with this?

**Answer**

The mean rate in the dark comes out right, because any mean can be matched by a Poisson rate. The rest does not follow. A Poisson process of constant rate has no memory: the chance of a count in the next microsecond is the same whether or not the detector has just fired. Trap release is random too, but its probability depends on when the last avalanche filled the traps. What this does to the counts can be worked out from a small model.

**The model**

Times are in μs and rates in s⁻¹. Let primary triggers, from light and from dark carriers generated thermally or by tunnelling, be Poisson with total rate L. After each avalanche the detector is dead for a hold-off D and then recovers at once. Each avalanche also leaves trapped carriers, released independently with lifetime τ. Count only those whose release would trigger a live detector, and let their number be Poisson with mean a. Releases during the hold-off are lost.

A carrier is still trapped at the end of the hold-off with probability exp(−D/τ). Keeping each member of a Poisson number independently with a fixed probability leaves a Poisson number, here with mean

n = a exp(−D/τ).

I take L = 1000 s⁻¹, D = 10 μs, τ = 5 μs and n = 0.10, so a = 0.10 × e² = 0.739.

For the formulas I keep only the traps filled by the latest avalanche. Older ones have been through at least one more hold-off, which leaves a fraction e⁻² = 0.135 of them at most. This assumption is examined below. Let u be the time since the detector became live again. The trigger probability per unit time, given no trigger so far, is

h(u) = L + (n/τ) exp(−u/τ).

The second term is the memory. At u = 0 it is 0.10/(5 μs) = 20,000 s⁻¹, so h(0) = 21,000 s⁻¹, about 19 times the mean count rate found below. A constant dark rate cannot describe this.

**Waiting times and the mean rate**

The probability that the live waiting time U exceeds u is the exponential of minus the integrated hazard:

S(u) = exp[−Lu − n(1 − e^(−u/τ))].

If Lτ ≪ 1, the traps empty long before a primary trigger is likely. The probability that an afterpulse comes next is then the probability that a Poisson number of mean n is not zero:

p = 1 − e^(−n) = 0.0952.

The first two moments of U follow from S. The density of U is −dS/du, and integration by parts gives

E[U] = ∫₀^∞ S du,  E[U²] = 2 ∫₀^∞ u S du,

since the boundary terms vanish. Now write S = e^(−n) e^(−Lu) exp(n e^(−u/τ)) and expand the last factor in powers of n e^(−u/τ). Each term is a simple exponential with decay rate L + k/τ, so

E[U] = e^(−n) Σₖ (nᵏ/k!) / (L + k/τ),

E[U²] = 2 e^(−n) Σₖ (nᵏ/k!) / (L + k/τ)²,

with k = 0, 1, 2, … For Lτ ≪ 1 the k = 0 terms dominate. With e^(−n) = 1 − p they give

E[U] ≈ (1 − p)/L,  E[U²] ≈ 2(1 − p)/L².

In the example the k = 1 term of E[U] is about nLτ = 0.0005 of the k = 0 term.

One count occurs per D + U on average, so

R = 1/(D + E[U]) = 1/(10 μs + 905.3 μs) = 1093 s⁻¹.

The next count is a primary one with probability ∫ L S du = L E[U] = 0.905. The trap-triggered share is therefore 1 − L E[U] = 0.095, or 103 s⁻¹.

The intervals already show the difference from a Poisson process. The fraction of live waits shorter than 15 μs is 1 − S(15 μs) = 0.104. A simulated detector with the same hold-off and mean rate but no traps gives 0.016.

**The variance in a long window**

Write X = D + U for the interval between counts, with mean μ and variance σ². In this model successive intervals are independent. The counts in neighbouring stretches of time are nevertheless correlated, because X is not exponentially distributed.

In a long time T there are about T/μ intervals. The time at which count number T/μ arrives has variance (T/μ)σ². A delay δt of that count means that about δt/μ fewer counts fall inside T. Hence

Var N ≈ (T/μ) σ²/μ².

Dividing by the mean T/μ gives the Fano factor, the variance over the mean:

F = σ²/μ².

The fixed D does not contribute to σ². For Lτ ≪ 1,

σ² = E[U²] − E[U]² ≈ [2(1 − p) − (1 − p)²]/L² = (1 − p)(1 + p)/L²,

μ ≈ (1 − p + LD)/L,

and therefore

F ≈ (1 − p²)/(1 − p + LD)².

With LD = 0.01 this is 0.9909/(0.9148)² = 1.184. The full series gives 1.182. The variance is 18% above the mean.

Two limits show what is at work.

Without traps, p = 0 and F = 1/(1 + LD)². Since R = L/(1 + LD), this equals (1 − RD)², which is below 1: the hold-off spaces the counts out. For the trap-free detector with the same hold-off and mean rate the formula gives 0.978, and its simulation gives 0.977 ± 0.003 (one standard error, here and below). The excess in the model therefore comes from the traps.

With a negligible dead fraction, LD → 0 and F = (1 + p)/(1 − p). This is the statistics of clusters. Each primary count starts a chain of K counts that continues with probability p after each one, so P(K = k) = (1 − p)p^(k−1), E[K] = 1/(1 − p) and E[K²] = (1 + p)/(1 − p)². If the number M of chains is Poisson, the total count has

Var N = E[M] Var K + Var M · E[K]² = E[M] E[K²],

because Var M = E[M]. Dividing by E[M] E[K] gives F = E[K²]/E[K] = (1 + p)/(1 − p). The chains are Poisson; the counts are not, because they arrive in groups.

**When the excess disappears**

Afterpulsing does not guarantee F > 1. From the closed form, F > 1 requires √(1 − p²) > 1 − p + LD, that is

LD < √(1 − p²) − (1 − p) ≈ p − p²/2 for small p.

Clustering must outweigh the regular spacing imposed by the hold-off. With D, τ and n fixed, this puts the crossover at L = 9060 s⁻¹. The full series puts it at 8370 s⁻¹; older traps, which both formulas leave out, would raise this by about 2%, to about 8500 s⁻¹. The closed form is 8% higher because it drops the k ≥ 1 terms, which matter more now that Lτ is about 0.04.

At L = 30,000 s⁻¹ the series gives F = 0.656 and the simulation 0.648 ± 0.009. The afterpulses are still there, but the variance is below the mean. A Fano factor near 1 is thus no proof that a detector is free of afterpulses.

**Short windows and neighbouring windows**

The excess also depends on the length of the window. Let m(t) be the mean count rate at a delay t after a given count. It includes all later counts, not just the next one. The mean number of ordered pairs of distinct counts in a window T is

E[N(N − 1)] = 2R ∫₀ᵀ (T − t) m(t) dt,

where T − t is the room for the earlier count of a pair with separation t. Use Var N = E[N(N − 1)] + RT − (RT)² and write (RT)² = 2R ∫₀ᵀ (T − t) R dt. Dividing by RT gives

F(T) = 1 + 2 ∫₀ᵀ (1 − t/T) [m(t) − R] dt.

If T < D, then m = 0 throughout and F = 1 − RT. Such a window holds one count at most, so it cannot show clustering.

For T > D and small n, LD and Lτ, an explicit form follows to leading order. During the hold-off m − R ≈ −L. After it, m − R ≈ (n/τ) exp[−(t − D)/τ]. With v = t − D and W = T − D, the trap part needs

∫₀^W (W − v) e^(−v/τ) dv = Wτ − τ²(1 − e^(−W/τ)).

Multiplying by 2n/(τT) and adding the hold-off part gives

F(T) ≈ 1 + 2n[1 − (D + τ)/T + (τ/T) e^(−(T−D)/τ)] − 2LD[1 − D/(2T)].

The excess approaches its full size once T is much longer than D + τ = 15 μs. For T = 50 μs the formula gives 1 + 0.2 × 0.70 − 0.02 × 0.90 = 1.122. Solving for m(t) without the small-n expansion gives 1.118, and the simulation gives 1.123 ± 0.004. For T = 10 ms the last two values are 1.182 and 1.187 ± 0.003.

The same function gives the correlation between two adjacent windows of length T. The variance of their sum is the sum of their variances plus twice their covariance:

2RT F(2T) = 2RT F(T) + 2 Cov,

so

Cov = RT [F(2T) − F(T)].

For two 50 μs windows, Cov/(RT) = 1.150 − 1.118 = 0.032. The simulation gives 0.033, with a statistical error of a few thousandths. A Poisson process of any constant rate gives zero. When T is much longer than the memory, F(T) has levelled off and this ratio tends to zero. Long neighbouring windows are then nearly uncorrelated, although each keeps its excess variance.

**What goes wrong in the noise budget**

Take first the error bar of a one-second dark count. The mean is 1093 counts. Poisson statistics gives a standard deviation of √1093 = 33.1 counts, while the model gives √(1.182 × 1093) = 35.9. The squared relative error of a measured rate is F/(RT), so the same precision takes 18% more time than the Poisson estimate says.

The background subtraction is affected more directly. Add light that would by itself supply 4000 triggers per second, so that L = 5000 s⁻¹, with D, τ and n unchanged. The trap-triggered rate rises from 103 to 485 s⁻¹ (491 s⁻¹ in the simulation), because photon counts fill traps as well. A fixed background of afterpulses would have stayed at 103 s⁻¹.

Suppose you now correct both readings for dead time, using R/(1 − RD), and subtract. With light, R = 5224 s⁻¹ becomes 5224/(1 − 0.0522) = 5512 s⁻¹. In the dark, 1093 s⁻¹ becomes 1105 s⁻¹. The difference is 4407 s⁻¹, which is 10% above the true 4000 s⁻¹. The reason is that R/(1 − RD) equals 1/E[U] ≈ L/(1 − p). As long as Lτ ≪ 1, afterpulsing multiplies the primary rate, photons included; it does not add a constant. At higher rates the factor shrinks: it is about 1.04 instead of 1.105 at L = 300,000 s⁻¹, where Lτ = 1.5. When Lτ ≪ 1 both with and without the light, multiplying the dead-time-corrected rates by 1 − p before subtracting removes most of the error.

**Older traps**

The simulation follows every trapped carrier, including those from earlier avalanches. For the main example it covered 300,000 independent stretches of 10 ms. It gives R = 1094 s⁻¹ and a trap-triggered share of 0.0954, against 1093 s⁻¹ and 0.0947 from the formulas. The small upward shifts have the sign expected from older traps.

The agreement is good because n is small and few older traps outlast a further hold-off. Shorten D to 1 μs with a and τ fixed, and neither holds: n rises to 0.739 × e^(−0.2) = 0.605, and a further hold-off removes only 18% of the trapped carriers. Keeping only the latest traps now gives F = 2.63, while the simulation with all traps gives 4.29 ± 0.03. The formulas above should not be used there.

A different limit is simple in that regime. Suppose every avalanche independently causes a Poisson number of further avalanches with mean n < 1, and no release is blocked by another avalanche's hold-off. The cluster size is then K = 1 + (sum of the sizes of the sub-clusters), so E[K] = 1 + nE[K] = 1/(1 − n). The variance of a Poisson sum gives Var K = nE[K²]. Hence (1 − n)E[K²] = E[K]², and

F = E[K²]/E[K] = E[K]/(1 − n) = 1/(1 − n)².

For n = 0.605 this is 6.4. The simulated value lies between the two approximations: one forgets the older traps, the other ignores blocking.

**How this compares with a real diode**

The parameters are rough typical values for a cooled InGaAs/InP diode, here at 225 K; individual devices differ widely. The model has a single trap lifetime, whereas a real device can have several. As a measure of the sensitivity, replacing all traps by ones with τ = 50 μs, at the same n, gives F = 1.195 ± 0.006 in the simulation, compared with 1.182 from the series for τ = 5 μs. The long-window variance changes little, but the window needed to see it grows with τ. The avalanche charge also fluctuates; a 20% relative spread in the mean trap filling lowers p by only 0.0002. Gradual recovery of the trigger probability after the hold-off is left out and not estimated here.

Temperature matters much more. Assume a trap energy of 0.2 eV and an emission rate proportional to T² exp(−E/kT), where T is now the temperature. Cooling from 225 K to 215 K then lengthens τ from 5 to about 9 μs. With a and D fixed, n rises from 0.10 to 0.24. Cooling reduces thermal generation, but at a fixed hold-off it can make the counts more strongly clustered. A longer hold-off lowers n again. For the a used here the price is a larger dead fraction RD; with much heavier trap filling (a of about 3) the count rate can fall faster than D grows, and RD then drops at first.

For your budget, keep three quantities apart: the primary rate L, the afterpulse probability p, and the hold-off D. A histogram of the intervals between counts helps to separate them when the traps empty well within 1/L, since the afterpulses then appear as an excess of short intervals just after the hold-off. Real InGaAs/InP diodes often release carriers over a broad range of times, roughly as a power law, and late afterpulses then hide among the primary counts. With release times distributed as t^(−1.3) between 10 μs and 10 ms and n = 0.10, an exponential fit to the long waits gives p of only 0.05 to 0.07 against a trap-triggered share of 0.10, and an L that is 3 to 6% too high. One effective dark rate cannot carry that information. The numerical output below lists the values for the example.

Computed results

```
primary rate L: 1000 1/s
hold-off D: 10.0 us; trap lifetime tau: 5.0 us
mean triggering releases after hold-off n: 0.100
mean triggering carriers trapped per avalanche a: 0.7389
afterpulse probability p = 1-exp(-n): 0.09516
mean live waiting time E[U]: 905.30 us
rms live waiting time sqrt(E[U^2]): 1345.24 us
count rate R, theory: 1092.54 1/s; simulation: 1094.13 1/s
trap-triggered share, theory: 0.09470; simulation: 0.09538
trap-triggered rate: 103.46 1/s
hazard just after hold-off: 21000 1/s
that hazard divided by R: 19.22
live waits under 15 us, theory: 0.10418; simulation: 0.10477
same share, trap-free control simulation: 0.01642
long-window Fano factor, exact series: 1.18184
long-window Fano factor, closed form: 1.18403
Fano, window 50 us: theory 1.1178, simulation 1.1227 +- 0.0040
Fano, window 100 us: theory 1.1498, simulation 1.1538 +- 0.0035
Fano, window 10000 us: theory 1.1815, simulation 1.1871 +- 0.0027
adjacent 50 us windows, covariance/mean: theory 0.0319
adjacent 50 us windows, covariance/mean: simulation 0.0326 +- 0.0022
trap-free control primary rate: 1104.61 1/s
control Fano: theory 0.9783, simulation 0.9766 +- 0.0034
one-second count, standard deviation: 35.93 counts
one-second count, Poisson deviation: 33.05 counts
with light, primary rate: 5000 1/s
with light, R theory: 5224.1 1/s; simulation: 5229.6 1/s
with light, trap-triggered rate, theory: 485.3 1/s
with light, trap-triggered rate, simulation: 490.8 1/s
with light, long-window Fano factor: 1.0774
primary rate where F=1, exact series: 8365 1/s
primary rate where F=1, closed form: 9062 1/s
Fano at L=30000 1/s: theory 0.6563, simulation 0.6480 +- 0.0090
hold-off 1.0 us: n = 0.6050
hold-off 1.0 us: Fano with latest traps only 2.627
hold-off 1.0 us: Fano with all traps 4.287 +- 0.030
trap lifetime 50 us, same n: Fano 1.1947 +- 0.0058
avalanche-charge spread 0.20: change of p -0.000181
cooling 225 K to 215 K, trap energy 0.20 eV: tau = 8.85 us
after cooling, same trap filling: n = 0.2386
```
